# pH Response of Titanium Nitride Etching in Alkaline Peroxide Solution

Titanium nitride (TiN) dissolves in aqueous hydrogen peroxide, and added base speeds the attack. Suppose that the active species is the perhydroxyl anion $\mathrm{HO_2^-}$ and that the etch rate is first order in it:

$$R=k\,[\mathrm{HO_2^-}].$$

The anion is formed by the acid dissociation

$$\mathrm{H_2O_2\rightleftharpoons H^+ + HO_2^-},\qquad K=\frac{h\,[\mathrm{HO_2^-}]}{[\mathrm{H_2O_2}]},\qquad h=10^{-\mathrm{pH}},\quad K=10^{-\mathrm{p}K_a}.$$

Brackets denote concentrations in mol/L, written M. Thus $h$ and $K$ are numerical values on the same scale, and $k$ has the unit nm/min per M. Until part (f) the solution is ideal, so that $h$ is also the proton concentration. The exchange between the two forms of peroxide is taken to be at equilibrium. The total peroxide

$$C=[\mathrm{H_2O_2}]+[\mathrm{HO_2^-}]$$

and the temperature are held fixed while the pH is varied, unless a part says otherwise. Transport to the surface is fast until part (g).

## (a) Find the etch rate as a function of pH.

**Solution.** Mass action gives $[\mathrm{H_2O_2}]=h[\mathrm{HO_2^-}]/K$. Put this into the peroxide balance:

$$C=[\mathrm{HO_2^-}]\left(1+\frac hK\right).$$

The ionized fraction $\alpha$ is therefore

$$\alpha\equiv\frac{[\mathrm{HO_2^-}]}{C}=\frac{1}{1+h/K}=\frac{K}{K+h}.$$

Since $h/K=10^{\mathrm{p}K_a-\mathrm{pH}}$, the rate is

$$\boxed{R(\mathrm{pH})=kC\alpha=\frac{kC}{1+10^{\mathrm{p}K_a-\mathrm{pH}}}}$$

Far above the p$K_a$ nearly all peroxide is ionized and $R$ tends to $kC$. More base then has almost no anion left to create. Far below the p$K_a$ the second term in the denominator dominates, and

$$R\simeq kC\,\frac Kh=kC\,10^{\mathrm{pH}-\mathrm{p}K_a}.$$

The ratio of the full result to this approximation is $h/(K+h)=1-\alpha$. The approximation is thus too high, and its error relative to its own value is $\alpha$.

## (b) Find the slope of $\log_{10}R$ against pH, its limits, and the distance below the p$K_a$ at which a given slope is reached.

**Solution.** Write $u=\mathrm{p}K_a-\mathrm{pH}$, so that $du/d\mathrm{pH}=-1$ and

$$\log_{10}R=\log_{10}(kC)-\frac{\ln(1+10^u)}{\ln10}.$$

The first term is constant. The derivative of $10^u$ with respect to $u$ is $10^u\ln10$, which gives

$$s\equiv\frac{d\log_{10}R}{d\mathrm{pH}}
=-\frac{1}{\ln10}\,\frac{10^u\ln10}{1+10^u}\,(-1)
=\frac{10^u}{1+10^u}.$$

Division of numerator and denominator by $10^u$ yields

$$\boxed{s=\frac{1}{1+10^{\mathrm{pH}-\mathrm{p}K_a}}=\frac{h}{K+h}=1-\alpha}$$

The slope equals the fraction of peroxide that is still neutral, which is the stock from which base can make more anion.

Well below the p$K_a$, $\alpha\to0$ and $s\to+1$: the rate rises tenfold per pH unit. At the p$K_a$ the slope is $1/2$. Well above it, $s\simeq10^{\mathrm{p}K_a-\mathrm{pH}}\to0$. The limiting slope therefore does not apply immediately below the p$K_a$. With $d=\mathrm{p}K_a-\mathrm{pH}$,

$$\frac1s=1+10^{-d}\quad\Rightarrow\quad 10^{-d}=\frac{1-s}{s}\quad\Rightarrow\quad d=\log_{10}\frac{s}{1-s}.$$

Slopes of 0.90, 0.95 and 0.99 are reached 0.95, 1.28 and 2.00 pH units below the p$K_a$.

## (c) Evaluate the response for a bath at 50 °C with 2 M total peroxide.

Take a p$K_a$ of 11.60 at 298.15 K and an ionization enthalpy $\Delta H=34$ kJ/mol; both are rough values. Let $k=500$ nm/min per M, a round model parameter.

**Solution.** The p$K_a$ must belong to the hot bath, $T=323.15$ K. The van 't Hoff relation, with gas constant $R_g$, is $d\ln K/dT=\Delta H/(R_gT^2)$. Because $\mathrm{p}K_a=-\ln K/\ln10$,

$$\frac{d\,\mathrm{p}K_a}{dT}=-\frac{\Delta H}{R_gT^2\ln10}.$$

For constant $\Delta H$, integration from $T_0=298.15$ K gives

$$\mathrm{p}K_a(T)=\mathrm{p}K_a(T_0)+\frac{\Delta H}{R_g\ln10}\left(\frac1T-\frac1{T_0}\right).$$

The bracket is negative for heating. The shift is $-0.461$, and the bath has $\mathrm{p}K_a=11.60-0.461=11.139$. The third decimal is kept for the arithmetic; the input does not justify it physically.

At pH 9, for instance,

$$R=\frac{500\times2.0}{1+10^{11.139-9}}\ \text{nm/min}=7.2\ \text{nm/min}.$$

The same formulas give:

| pH | $[\mathrm{HO_2^-}]$ (M) | $R$ (nm/min) | $s$ |
|---|---|---|---|
| 8 | 0.00145 | 0.725 | 0.999 |
| 9 | 0.0144 | 7.21 | 0.993 |
| 10 | 0.135 | 67.7 | 0.932 |
| 11 | 0.841 | 421 | 0.579 |
| 12 | 1.76 | 879 | 0.121 |

From pH 8 to 9 the rate grows by a factor of 9.94, a mean slope of 0.997. From pH 11 to 12 it only about doubles. The large rates above about pH 10 illustrate the formula and are not process predictions.

If the room-temperature p$K_a$ were used at pH 9 with the same $k$, the calculated rate would be 2.5 nm/min, too low by a factor of 2.9. Such an error moves the curve along the pH axis. Its limiting slope stays at 1.

## (d) How much strong base is needed, and what happens when peroxide is added at fixed base instead of fixed pH?

Let the base be fully dissociated, with dose $B$ in M, and let the ion product of water in the bath be $K_w=10^{-13.3}$, a rough value.

**Solution.** The cation of the base and the proton carry the positive charge; perhydroxyl and hydroxide carry the negative charge. Neutrality requires

$$B+h=[\mathrm{HO_2^-}]+\frac{K_w}{h}.$$

Insert the result of part (a) and solve for the dose:

$$B=\frac{KC}{K+h}+\frac{K_w}{h}-h.$$

At pH 9 this gives $B=0.0145$ M, almost equal to $[\mathrm{HO_2^-}]=0.0144$ M. The ratio of hydroxide to perhydroxyl is there only $3.5\times10^{-3}$. Most of the added base has been used to ionize peroxide.

Without base, $B=0$. Since then $h\gg K$, the balance becomes $h\simeq KC/h+K_w/h$, or $h^2\simeq KC+K_w$. Here $K_w\ll KC$, so $h\simeq\sqrt{KC}$ and the pH is 5.42.

Now fix $B$ in the range where $h$ and $K_w/h$ are both much smaller than $B$, and $B\ll C$. Neutrality gives $[\mathrm{HO_2^-}]\simeq B$, and mass action gives

$$h=K\,\frac{C-[\mathrm{HO_2^-}]}{[\mathrm{HO_2^-}]}\simeq\frac{KC}{B}.$$

Doubling $C$ doubles $h$ and lowers the pH by $\log_{10}2\simeq0.30$, while the rate stays near $kB$. A numerical root search on the full charge balance with $B=0.010$ M shows this: on going from 2 M to 4 M peroxide, the pH falls from 8.84 to 8.54, and the rate changes from 4.98 to 4.99 nm/min. At fixed pH the same doubling would double the rate.

Within this range, a series of baths with varied peroxide and fixed base would therefore show almost no dependence of rate on pH, although the rate law is first order in the anion. The slope in part (b) belongs to a series at fixed total peroxide.

## (e) Let neutral peroxide also etch, with rate constant $k_0<k$. Find the new slope and its greatest value.

**Solution.** The rate is now

$$R=k_0[\mathrm{H_2O_2}]+k[\mathrm{HO_2^-}]=C\,\frac{k_0h+kK}{K+h}.$$

Since $\log_{10}h=-\mathrm{pH}$, the slope is $-d\ln R/d\ln h$. Differentiating the two factors gives

$$s=-\frac{k_0h}{k_0h+kK}+\frac{h}{K+h}.$$

Let $\varphi=kK/(k_0h+kK)$ be the share of etching done by the anion. The first fraction is $1-\varphi$ and the second is $1-\alpha$, so

$$s=-(1-\varphi)+(1-\alpha)=\varphi-\alpha.$$

At low pH both $\varphi$ and $\alpha$ vanish. The rate settles at the floor $k_0C$ and the slope returns to zero. If $k_0\ll k$, a slope near 1 survives in a window where the anion does nearly all of the etching but is still a small part of the peroxide.

To find the maximum, set $r=k_0/k$ and $z=h/K$:

$$s=\frac{z}{1+z}-\frac{rz}{1+rz},\qquad
\frac{ds}{dz}=\frac1{(1+z)^2}-\frac r{(1+rz)^2}=0.$$

All quantities are positive, so the square root gives $1+rz=\sqrt r(1+z)$. Collecting terms,

$$z\sqrt r(\sqrt r-1)=\sqrt r-1\quad\Rightarrow\quad z=\frac1{\sqrt r}.$$

This is a maximum because $s=(1-r)z/[(1+z)(1+rz)]$ is positive and vanishes at both ends of the range. There $\varphi=1/(1+\sqrt r)$ and $\alpha=\sqrt r/(1+\sqrt r)$, hence

$$s_{\max}=\frac{1-\sqrt r}{1+\sqrt r}\quad\text{at}\quad \mathrm{pH}=\mathrm{p}K_a+\tfrac12\log_{10}r.$$

Choose $k_0=0.25$ nm/min per M, so that $r=5.0\times10^{-4}$ and the floor is $0.25\times2.0=0.50$ nm/min. The greatest slope is 0.956, at pH 9.49. At pH 8 the anion does 59% of the etching and the slope is 0.59, against 0.999 without the neutral path. At pH 7 the slope is 0.13. A neutral path two thousand times weaker per mole thus hides the limiting slope, because neutral peroxide is so much more abundant.

The floor can be removed. Using $[\mathrm{H_2O_2}]=C-[\mathrm{HO_2^-}]$,

$$R-k_0C=(k-k_0)[\mathrm{HO_2^-}],$$

whose logarithmic slope is again $1-\alpha$. The floor $k_0C$ that is subtracted must refer to the same $C$ and temperature, and the two-path law must hold over the whole pH range.

## (f) How do ionic interactions change the slope?

**Solution.** Let pH now denote $-\log_{10}$ of the proton activity $a_H$, and let $\gamma$ be the activity coefficient of $\mathrm{HO_2^-}$. Neutral peroxide is given the coefficient 1. With $x=[\mathrm{HO_2^-}]$, equilibrium reads $K=a_H\gamma x/(C-x)$, or

$$\log_{10}x-\log_{10}(C-x)=\mathrm{pH}-\mathrm{p}K_a-\log_{10}\gamma.$$

A change in $x$ obeys $d\log_{10}(C-x)=-[x/(C-x)]\,d\log_{10}x$. The derivative of the left side is therefore

$$\left(1+\frac{x}{C-x}\right)\frac{d\log_{10}x}{d\mathrm{pH}}=\frac{1}{1-\alpha}\frac{d\log_{10}x}{d\mathrm{pH}},$$

and for a rate proportional to the concentration $x$

$$s=(1-\alpha)(1-g),\qquad g=\frac{d\log_{10}\gamma}{d\mathrm{pH}}.$$

If an inert salt keeps the ionic strength $I$, and with it $\gamma$, constant, then $g=0$. The curve is shifted to an effective $\mathrm{p}K_a+\log_{10}\gamma$, and its limiting slope remains 1.

If base alone supplies the ions, $I\simeq[\mathrm{HO_2^-}]+K_w/h$ grows with pH. The Davies estimate is

$$\log_{10}\gamma=-A\left(\frac{\sqrt I}{1+\sqrt I}-0.3I\right),$$

with $I$ in M and a rough $A=0.53$ for the hot bath. Solving this together with the equilibrium numerically, and taking finite differences, gives slopes of 1.02, 1.05 and 0.97 at pH 8, 9 and 10. The coefficient $\gamma$ falls from 0.96 to 0.74 over this range, so $g<0$ and each step in pH stabilizes the anion a little more. A slope slightly above 1 is therefore compatible with first-order kinetics.

If instead the rate were proportional to the activity $\gamma x$, one would add $g$ and obtain $s=1-\alpha+\alpha g$. With $g<0$ this lies below $1-\alpha$, so no slope above 1 would appear.

## (g) What do a diffusion film and a loss of peroxide do to the slope?

**Solution.** Let $\mathrm{HO_2^-}$ cross a stagnant film of thickness $\delta$ with diffusivity $D$, without being replenished inside it and without migration in an electric field. The exchange equilibrium is thus assumed only in the bulk, not in the film. Let $n$ anions be consumed per TiN unit. In steady state the profile is linear, and supply equals consumption:

$$\frac{D(c_b-c_s)}{\delta}=nk_sc_s\quad\Rightarrow\quad c_s=\frac{c_b}{1+\mathrm{Da}},\qquad \mathrm{Da}=\frac{nk_s\delta}{D}.$$

Here $c_b$ and $c_s$ are the bulk and surface concentrations, and $k_s$ is $k$ expressed as a molar flux of TiN per unit anion concentration. With a rough density of 5.4 g/cm³ and a molar mass of 61.87 g/mol,

$$k_s=\frac{500\times10^{-7}\ \text{cm}}{60\ \text{s}}\times\frac{5.4/61.87}{10^{-3}}=7.3\times10^{-5}\ \text{cm/s}.$$

The factor $10^{-3}$ converts 1 M to mol/cm³. For $\delta=50$ µm, $D=2\times10^{-5}$ cm²/s and $n=2$, all rough choices, $\mathrm{Da}=0.036$. The rate is multiplied by 0.965. This factor contains no pH, so $\log_{10}R$ moves down by a constant and the slope is unchanged in this film model.

Loss of peroxide does alter an apparent slope. If pH 8 is measured first and 10% of $C$ is lost before the measurement at pH 9, the mean slope over that unit becomes

$$0.997+\log_{10}0.90=0.951.$$

## (h) What can a measured slope establish about a real bath?

**Solution.** A slope near 1 is consistent with the rate law but does not prove it. Attack by hydroxide alone, with a rate proportional to $K_w/h$, would give a slope of 1 at every pH. It could be told apart by changing $C$ at fixed pH, which would leave its rate unchanged. Nor does the slope identify the elementary step. Suppose that neutral peroxide and hydroxide attacked together, with $R=k'[\mathrm{H_2O_2}][\mathrm{OH^-}]$. In the ideal solution,

$$R=k'\,\frac{h[\mathrm{HO_2^-}]}{K}\,\frac{K_w}{h}=\frac{k'K_w}{K}[\mathrm{HO_2^-}].$$

This has the same pH response at fixed temperature. Conversely, part (e) shows that a slope below 1 does not exclude first-order attack by the anion.

The example resembles the wet removal of a TiN hard mask, for which warm alkaline peroxide mixtures are used and rates of nanometres to tens of nanometres per minute are a rough practical scale. The model rates near pH 9 lie in that range; those at pH 11 and 12 lie far above it. Real baths may contain ammonia or organic bases, stabilizers and corrosion inhibitors, and the nitride may carry an oxide with its own dissolution rate. These can change $k$ or the rate law. Among the effects sized here for a series at fixed total peroxide, the neutral path moves the slope at pH 8 most, from 0.999 to 0.59. That size rests on the chosen $k_0$, which must be measured for an actual film and bath. In a series with varied peroxide and a fixed base dose within the range stated in part (d), the pH response almost vanishes if the anion alone etches.
